# The area under an isotopic switch: surface residence time and pool size

> **The result under comment.** Carbon monoxide and hydrogen react to methane on nickel at steady state. At $t=0$ the feed is switched from $^{12}$CO to $^{13}$CO. The area under the normalised $^{12}$CH$_4$ transient, less the gas hold-up, is $\tau=N/r$, where $N$ is the amount of surface carbon on its way to methane and $r$ is the rate of methane formation. No rate law is assumed when carbon does not return from the surface to gaseous CO. The turnover frequency is $\theta/\tau$. For one irreversible first-order pool, $k=1/\tau$.

The method is called steady-state isotopic transient kinetic analysis (SSITKA). The comments below take the statement phrase by phrase.

## Comment 1, on "at steady state"

The phrase stands for these premises.

- All total amounts and total flows are constant in time, before and after the switch.
- The two carbon isotopes react, adsorb and desorb at equal rates, so the switch changes labels and leaves totals alone.
- Methane is the sole carbon product, and methane in the gas does not return to the surface.
- The gas in the reactor is well mixed, so the outlet has the composition of the reactor gas.
- The switch is a sharp step at the reactor inlet, and the outlet is analysed without delay.
- An inert gas, which neither adsorbs nor reacts, is switched between two isotopic forms of its own in the same step.

Amounts are in moles and flows in moles per unit time. The CO feed is $f_0$, the CO outflow is $f_{\rm CO}$, and the conversion is $X=r/f_0$. Carbon conservation gives $f_{\rm CO}=f_0-r=(1-X)f_0$. The reactor gas holds the amounts $n_{\rm CO}$, $n_{\rm M}$ and $n_{\rm I}$ of CO, methane and inert gas.

## Comment 2, on "normalised"

Let $y$ be the fraction of $^{12}$C in the carbon of some stream. The feed has $y=y_0$ before the switch and $y=y_\infty$ after it. The old feed has run long enough to bring every stream and the surface carbon to $y_0$. The normalised fraction is

$$F=\frac{y-y_\infty}{y_0-y_\infty},$$

which starts at 1 and ends at 0. If the surface carbon $N$ contains the amount $q$ of $^{12}$C, its normalised old label is

$$n=\frac{q-y_\infty N}{y_0-y_\infty},\qquad n(0)=N,\qquad n(\infty)=0 .$$

The last value requires that all of $N$ is exchanged in the end. Carbon that never exchanges is therefore left out of $N$ by definition.

Label balances are linear, and a uniform fraction $y_\infty$ satisfies them after the switch. Subtracting that solution and dividing by $y_0-y_\infty$ leaves their form unchanged. Incomplete isotopic purity of the two feeds thus drops out, and $F$ and $n$ can be treated as the fraction and the amount of an "old label" that is absent from the new feed.

For the outlet streams of CO, methane and inert gas, the areas are

$$A_j=\int_0^\infty F_j\,dt,\qquad j={\rm CO},\ {\rm M},\ {\rm I}.$$

If the rising fraction of new label is recorded instead, the area to take is that under one minus this fraction.

## Comment 3, on "equals $N/r$"

Draw a boundary around the surface carbon. In this comment, carbon that has crossed it from gaseous CO leaves as methane. The outflow of carbon is $r$, and since $N$ is constant, the inflow is $r$ too.

The entering carbon is drawn from the mixed gas without preference for an isotope, so its old-label fraction is $F_{\rm CO}(t)$. Let $F_{\rm s}(t)$ be the old-label fraction of methane at the moment it leaves the surface. The label balance is

$$\frac{dn}{dt}=rF_{\rm CO}-rF_{\rm s}. \tag{1}$$

Integration from 0 to a time $T$ gives

$$r\int_0^T(F_{\rm s}-F_{\rm CO})\,dt=N-n(T). \tag{2}$$

As $T\to\infty$, $n(T)\to0$, and

$$\int_0^\infty(F_{\rm s}-F_{\rm CO})\,dt=\frac Nr\equiv\tau. \tag{3}$$

## Comment 4, on "less the gas hold-up"

Equation (3) contains methane at the surface, while the analyser sees methane at the outlet. The gas between them obeys

$$n_{\rm M}\frac{dF_{\rm M}}{dt}=r(F_{\rm s}-F_{\rm M}).$$

Here $r$ is both the supply of methane to the gas and its outflow. Integrating, with $F_{\rm M}$ falling from 1 to 0, gives

$$A_{\rm M}=\int_0^\infty F_{\rm s}\,dt+\frac{n_{\rm M}}r. \tag{4}$$

The inert gas supplies the last term. Its balance after the switch is $n_{\rm I}\,dF_{\rm I}/dt=-f_{\rm I}F_{\rm I}$, where $f_{\rm I}$ is its flow, so $A_{\rm I}=n_{\rm I}/f_{\rm I}$. In a mixed gas of volume $V$ with volumetric outflow $Q$, a species present in the amount $n_j$ leaves at the rate $Qn_j/V$. Hence

$$\frac{n_{\rm M}}r=\frac{n_{\rm I}}{f_{\rm I}}=\frac{n_{\rm CO}}{f_{\rm CO}}=\frac VQ=A_{\rm I}. \tag{5}$$

Equations (3) to (5) combine to

$$\boxed{\;\tau=A_{\rm M}-A_{\rm CO}-A_{\rm I}=\frac Nr\;} \tag{6}$$

Two areas are subtracted because the carbon waits in the gas twice: first as CO, before it enters the surface, and then as methane, after it has left.

Without return from the surface, old CO is lost from the gas by outflow and by reaction, at the total rate $(f_{\rm CO}+r)F_{\rm CO}=f_0F_{\rm CO}$. Therefore

$$A_{\rm CO}=\frac{n_{\rm CO}}{f_0}=(1-X)A_{\rm I}. \tag{7}$$

All three areas are thus finite: $A_{\rm I}$ and $A_{\rm CO}$ by these balances, and $A_{\rm M}$ by (3) and (4).

## Comment 5, on "residence time"

The ratio $N/r$ has the dimension of time, but that alone does not make it a mean residence time. Let $g(u)\,du$ be the fraction of departing carbon that has spent between $u$ and $u+du$ on the surface. At steady state $g$ does not depend on the date, and by the premise on isotopes it does not depend on the label.

Imagine that the carbon entering the surface changes label abruptly at $t=0$. Carbon leaving at $t$ is old if it has stayed longer than $t$, so

$$F_{\rm s}(t)=\int_t^\infty g(u)\,du .$$

Exchanging the order of integration of the non-negative integrand gives

$$\int_0^\infty F_{\rm s}\,dt=\int_0^\infty g(u)\left(\int_0^u dt\right)du=\int_0^\infty u\,g(u)\,du .$$

The right side is the mean residence time. Equation (3) with $F_{\rm CO}=0$ for $t>0$ says that the left side is $N/r$. Since $g$, $N$ and $r$ belong to the steady state and not to the way of labelling, $\tau$ in (6) is the mean residence time for the gradual change of gas label as well.

## Comment 6, on "no rate law"

Equation (1) relates a change in content to an inflow and an outflow. It uses no relation between $r$ and $N$, no number of intermediates and no mixing among them. Three surfaces with abruptly changed supply show how different the transients can be.

- **One mixed pool.** The departing carbon has the composition of the pool, $F_{\rm s}=n/N$. Equation (1) becomes $dF_{\rm s}/dt=-F_{\rm s}/\tau$, so $F_{\rm s}=e^{-t/\tau}$, with area $\tau$.
- **Two mixed pools in series**, with first-order constants $k_1\ne k_2$. The label fractions obey $\dot x_1=-k_1x_1$ and $\dot x_2=k_2(x_1-x_2)$, because $k_1N_1=k_2N_2=r$. With both fractions starting at 1,

$$F_{\rm s}=x_2=\frac{k_2e^{-k_1t}-k_1e^{-k_2t}}{k_2-k_1},\qquad \int_0^\infty F_{\rm s}\,dt=\frac1{k_1}+\frac1{k_2}=\frac{N_1+N_2}r .$$

- **A queue**, in which each carbon atom stays for the same time $T_{\rm q}$. Then $F_{\rm s}=1$ up to $T_{\rm q}$ and 0 afterwards. The area is $T_{\rm q}$, and the queue holds $N=rT_{\rm q}$.

For the queue, a gradual change in the gas is also easily followed: $F_{\rm s}(t)=F_{\rm CO}(t-T_{\rm q})$ after $T_{\rm q}$. Its area is $T_{\rm q}+A_{\rm CO}$, and the subtraction in (3) restores $T_{\rm q}$.

## Comment 7, on "when carbon does not return"

Suppose now that some surface carbon goes back to gaseous CO. Divide the surface into pools $i$, each well mixed in its labels, with amounts $N_i$ and old-label fractions $x_i$. The steady flows are $a_i$ from gaseous CO into pool $i$, $d_i$ back to gaseous CO, $p_i$ to methane, and $J_{ij}$ from pool $i$ to pool $j$. From each pool some path leads off the surface. The balances are

$$N_i\dot x_i=a_iF_{\rm CO}+\sum_jJ_{ji}x_j-L_ix_i,\qquad L_i=d_i+p_i+\sum_jJ_{ij}. \tag{8}$$

Let $\phi_i$ be the probability that carbon now in pool $i$ next leaves the surface as methane rather than as CO. Carbon takes the exits of a mixed pool in proportion to their flows, so

$$L_i\phi_i=p_i+\sum_jJ_{ij}\phi_j. \tag{9}$$

Multiply (8) by $\phi_i$, sum over $i$, and insert (9). The internal flows cancel:

$$\sum_i\phi_iN_i\dot x_i=F_{\rm CO}\sum_ia_i\phi_i-\sum_ip_ix_i .$$

Before the switch all fractions are 1 and the left side is zero. Hence $\sum_ia_i\phi_i=\sum_ip_i=r$. The last sum in the balance is $rF_{\rm s}$. Integrating over all times and using (4) and (5), which still hold, yields

$$A_{\rm M}-A_{\rm CO}-A_{\rm I}=\frac1r\sum_i\phi_iN_i. \tag{10}$$

The area counts each pool with its probability of becoming methane. Since $0\le\phi_i\le1$, the product of area and rate is at most the total surface carbon. Without return each $\phi_i$ is 1, and (6) is recovered.

As an example, let pool 1 exchange with the gas and pool 2 make methane. The return flow to gaseous CO is $d$, the flow from 2 back to 1 is $b$, and steady state fixes the flow from 1 to 2 as $r+b$. Equation (9) gives

$$\phi_1=\frac r{d+r},\qquad \phi_2=\frac{r(d+r+b)}{(r+b)(d+r)} .$$

The missing carbon appears in the CO transient. Over CO gas and surface together, the initial old label is $n_{\rm CO}+\sum_iN_i$. It leaves as CO in the amount $f_{\rm CO}A_{\rm CO}$ and as methane in the amount $r\int_0^\infty F_{\rm s}\,dt=rA_{\rm CO}+\sum_i\phi_iN_i$. With $f_{\rm CO}+r=f_0$ and $n_{\rm CO}=(1-X)f_0A_{\rm I}$, this becomes

$$f_0\left[A_{\rm CO}-(1-X)A_{\rm I}\right]=\sum_i(1-\phi_i)N_i. \tag{11}$$

No term on the right is negative. A zero on the left therefore means $\phi_i=1$ for every occupied pool, which is the condition for (6).

## Comment 8, on "turnover frequency"

Let $N_{\rm site}$ be the amount of surface nickel sites, and let $\theta=N/N_{\rm site}$ be the number of methane-forming carbon atoms per site. Then

$$\mathrm{TOF}=\frac r{N_{\rm site}}=\frac N{N_{\rm site}}\,\frac rN=\frac\theta\tau. \tag{12}$$

The rate and the site count fix the turnover frequency without any isotope. What the switch adds is its division into a coverage and a mean time. With return, (10) requires $\theta=\sum_i\phi_iN_i/N_{\rm site}$ if the measured area takes the place of $\tau$.

## Comment 9, on "$k=1/\tau$"

For one irreversible first-order pool, $r=kN$, and $\tau=N/r=1/k$. Changing one condition at a time changes the meaning of $1/\tau$.

- **Two pools in series** give $1/\tau=k_1k_2/(k_1+k_2)$, which is smaller than either constant.
- **Two parallel pools**, each supplied from the gas and each making methane, give $1/\tau=(k_1N_1+k_2N_2)/(N_1+N_2)$, the mean constant weighted by amount.
- **One mixed pool of order $m$**, with $r=kN^m$, gives $1/\tau=kN^{m-1}$. By Comment 6 its label still decays exponentially after an abrupt change of supply, so an exponential transient does not prove first order. A small change $\delta N$ in the total amount, at fixed supply, decays at the rate $dr/dN=m/\tau$ instead.
- **One first-order pool with return**, where $d=k_{\rm d}N$ and $r=kN$, has $\phi=k/(k_{\rm d}+k)$. By (10) the area is $1/(k_{\rm d}+k)$, whose inverse exceeds $k$.

## Comment 10, a worked switch on nickel

Take a model nickel catalyst with made-up readings. The CO feed is 2.0 × 10⁻⁶ mol/s and methane forms at 10⁻⁷ mol/s, so the conversion is 5.0 %. After the switch from $^{12}$CO to $^{13}$CO the areas are $A_{\rm M}=$ 20.85 s, $A_{\rm CO}=$ 2.85 s and $A_{\rm I}=$ 3.00 s. The amount of surface nickel sites is assumed to be 10⁻⁵ mol.

**Return.** The value of $(1-X)A_{\rm I}$ is 2.85 s, equal to the CO area. By (11) no surface carbon returns to gaseous CO, and (6) applies.

**Time and amount.** Equation (6) gives $\tau=$ 15.0 s and $N=r\tau=$ 1.50 × 10⁻⁶ mol. Had $A_{\rm CO}$ not been subtracted, $N$ would have come out too large by $rA_{\rm CO}=$ 2.85 × 10⁻⁷ mol.

**Coverage and turnover.** The model catalyst carries $\theta=$ 0.150 methane-forming carbon atoms per site, and $\theta/\tau=$ 0.0100 s$^{-1}$, which equals $r/N_{\rm site}$.

**Rate constant.** The inverse time is $1/\tau=$ 0.0667 s$^{-1}$. It is $k$ if the carbon forms one first-order pool. Assume instead two such pools in series, the first with a mean time of 10 s. The second then has 5.00 s, and the constants are 0.100 and 0.200 s$^{-1}$. Both descriptions have the same area, so the area fixes $N$ and $\tau$ but does not choose between them.